**Heavy tail of the variational Monte Carlo energy gradient and the Pathak–Wagner regularization**

For a real trial function $\Psi(R;p)$ sampled from $\rho=\Psi^2/N$, the estimator $X=2(H\Psi/\Psi-E)\,\partial_p\Psi/\Psi$ of $dE/dp$ behaves as $A/d^2$ near the node, with $d=\Psi/|\nabla\Psi|$ and $A=2H\Psi\,\partial_p\Psi/|\nabla\Psi|^2$, and where $A\neq0$ its density falls as $C_\pm x^{-5/2}$ and its variance is infinite. Multiplying by $f(d/\varepsilon)$, with $f(u)=9u^2-15u^4+7u^6$ for $|u|<1$ and $1$ outside, gives a bias $\tfrac{32}{315}g''(0)\varepsilon^3$ and a variance $\kappa h(0)/\varepsilon$, where $g$ and $h$ are, as functions of the value of $d$, the surface integrals of $\rho X/|\nabla d|$ and $\rho X^2d^2/|\nabla d|$ over the level sets of $d$, and $\kappa=10.528$. For hydrogen with $\Psi=(1-ar)e^{-br}$ the program asserts the mean of $X$, the coefficient $A$, the tail exponent and amplitude, the $2h(0)/\delta$ growth of the truncated second moment, its convergence in two cases with $A=0$, and the $k^{3/2}$ law of the characteristic function. It also asserts the unique solution for $f$, the bias series and order for six regulators, the variance law, the optimal $\varepsilon$ at $M=10^{12}$ samples, and four-standard-error agreement of a $10^6$-sample rejection run with quadrature. For a two-dimensional oscillator with a parabolic node it asserts the gradient, the bias and variance coefficients and both tail amplitudes against direct integration. The output shows a density slope of $-2.49999$, bias orders near $1,1,2,3,3,5$, and a hydrogen bias of $7.8\times10^{-5}$ Ha bohr at $\varepsilon=0.2$ bohr on a gradient of $0.3275$ Ha bohr. At $M=10^6$ the leading-order optimum $0.404$ bohr differs from the numerical optimum $0.446$ bohr, a comparison that is printed and not asserted.

## Verification by program

```python
# Result under test (atomic units). Psi(R;p) real trial function, N = int Psi^2, rho = Psi^2/N,
# X = 2 (H Psi/Psi - E) dPsi/dp / Psi, <X> = dE/dp, d = Psi/|grad Psi|, S the node.
# Near S: X ~ A/d^2, A = 2 HPsi dPsi/dp / |grad Psi|^2; density of +-X ~ C x^(-5/2),
# C = int dS |grad Psi|^2 (+-A)_+^(3/2)/N; <X^2;|d|>delta> ~ 2 h0/delta, h0 = int dS |grad Psi|^2 A^2/N.
# With f(u) = 9u^2-15u^4+7u^6 (|u|<1, else 1), f(d/eps) X has bias sum_k m_k g_k eps^(k+1)/k!,
# m_k = int u^k (f-1), g_k = int_S L^k F dS, F = rho X, L F = div(F grad d/|grad d|^2),
# leading (32/315) g_2 eps^3, and variance ~ kappa h0/eps, kappa = 2 + 2 int_0^1 f^2/u^2.
# Systems: H atom, Psi = (1-a r) exp(-b r); 2D oscillator with a parabolic node.
import numpy as np, sympy as sp
from math import factorial
from scipy.optimize import brentq, minimize_scalar

def out(label, val, unit=""):
    print(f"{label} = {val:.7g} {unit}")
gz, gw = np.polynomial.legendre.leggauss(20)
def integrate(fn, br):
    br = np.asarray(br, float); lo, hi = br[:-1, None], br[1:, None]
    return float(np.sum(0.5*(hi-lo)*gw*fn(0.5*(hi+lo)+0.5*(hi-lo)*gz)))

# ---- polynomials
u = sp.symbols('u'); c = sp.symbols('c2 c4 c6 c8')
mom = lambda f, k: sp.integrate(sp.expand(u**k*(f-1)), (u, -1, 1))
def solve_poly(n, conds):
    f = sum(c[i]*u**(2*i+2) for i in range(n))
    sol = sp.solve(conds(f), c[:n], dict=True); assert len(sol) == 1
    return f.subs(sol[0])
join = lambda f: [f.subs(u, 1)-1, sp.diff(f, u).subs(u, 1)]
fPW = solve_poly(3, lambda f: join(f)+[mom(f, 0)])
assert sp.expand(fPW-(9*u**2-15*u**4+7*u**6)) == 0
assert mom(fPW, 2) == sp.Rational(64, 315)
kappa = float(2+2*sp.integrate(sp.cancel(fPW**2/u**2), (u, 0, 1)))
polys = [("hard cutoff", sp.Integer(0), 1), ("2u^2-u^4", solve_poly(2, join), 1),
         ("PW+5u^3(1-u^2)^2", fPW+5*u**3*(1-u**2)**2, 2),
         ("6u^2-5u^4", solve_poly(2, lambda f: [f.subs(u, 1)-1, mom(f, 0)]), 3), ("PW", fPW, 3),
         ("degree 8", solve_poly(4, lambda f: join(f)+[mom(f, 0), mom(f, 2)]), 5)]
def numeric(f):
    q = sp.lambdify(u, f)
    return lambda s: np.where(np.abs(s) < 1, q(np.clip(s, -1, 1))+0*s, 1.0)
fpw = numeric(fPW)
fmax = fpw(np.linspace(0, 1, 200001)).max(); assert abs(fmax-81/49) < 1e-9
print("f(u) =", sp.expand(fPW)); print("degree-8 f(u) =", sp.expand(polys[-1][1]))
print("m2 =", mom(fPW, 2), " m4 =", mom(fPW, 4)); out("max f", fmax); out("kappa", kappa)

# ---- hydrogen trial function
r, a, b = sp.symbols('r a b', positive=True)
pre = 1-a*r; psi = pre*sp.exp(-b*r); red = lambda e: sp.expand(e*sp.exp(b*r))
Hpsi = -(sp.diff(psi, r, 2)+2*sp.diff(psi, r)/r)/2-psi/r
radial = lambda e: sum(co*sp.factorial(n)/(2*b)**(n+1) for (n,), co in sp.Poly(sp.expand(e), r).terms())
Ns = radial(r**2*pre**2); Es = radial(r**2*pre*red(Hpsi))/Ns
lam = lambda e: sp.lambdify((r, a, b), e)
Lp, LH, Lr = lam(psi), lam(Hpsi), lam(sp.diff(psi, r))
class Hyd:
    def __init__(s, av, bv, par):
        s.a, s.b, s.r0 = av, bv, 1/av; sub = {a: av, b: bv}
        s.N, s.E, s.grad = (float(e.subs(sub)) for e in (Ns, Es, sp.diff(Es, par)))
        s.Ld = lam(sp.diff(psi, par))
    def rho(s, x): return x**2*Lp(x, s.a, s.b)**2/s.N
    def d(s, x): return Lp(x, s.a, s.b)/np.abs(Lr(x, s.a, s.b))
    def X(s, x):
        p = Lp(x, s.a, s.b); return 2*(LH(x, s.a, s.b)/p-s.E)*s.Ld(x, s.a, s.b)/p
    def edges(s, t):
        return (brentq(lambda x: s.d(x)-t, 1e-12, s.r0, xtol=1e-15),
                brentq(lambda x: s.d(x)+t, s.r0, s.r0+1/s.b-1e-9, xtol=1e-15))
    def outside(s, fn, lo, hi):
        left = np.maximum(s.r0-np.geomspace(s.r0, s.r0-lo, 40), 0)
        return integrate(fn, left)+integrate(fn, s.r0+np.geomspace(hi-s.r0, 70, 60))
    def trunc2(s, t): return s.outside(lambda x: s.rho(x)*s.X(x)**2, *s.edges(t))
    def reg(s, eps, n, f=fpw):
        lo, hi = s.edges(eps); fn = lambda x: s.rho(x)*(s.X(x)*f(s.d(x)/eps))**n
        return s.outside(fn, lo, hi)+integrate(fn, [lo, s.r0, hi])
H = Hyd(0.45, 0.55, a); r0 = H.r0
assert abs(H.reg(0.1, 1, lambda s: 1+0*s)-H.grad) < 1e-12
g2n = Lr(r0, H.a, H.b)**2
A = 2*LH(r0, H.a, H.b)*H.Ld(r0, H.a, H.b)/g2n
assert abs(A-2*(H.b-H.a)/H.a**2) < 1e-12
for sg in (1, -1):
    x = r0+sg*1e-5
    assert abs(H.X(x)*H.d(x)**2/A-1) < 1e-4
    assert abs(H.X(x)*fpw(H.d(x)/0.2)/(9*A/0.04)-1) < 1e-4
C = r0**2*g2n*A**1.5/H.N; h0 = r0**2*g2n*A**2/H.N
out("a", H.a, "1/bohr"); out("b", H.b, "1/bohr"); out("node radius", r0, "bohr")
out("N/(4 pi)", H.N, "bohr^3"); out("E", H.E, "Ha"); out("dE/da", H.grad, "Ha bohr")
out("A", A, "Ha bohr^3"); out("C+", C, "(Ha bohr)^1.5"); out("h0", h0, "Ha^2 bohr^3")

# tail from the exact level sets of X
dX = sp.lambdify((r, a, b), sp.diff(2*(red(Hpsi)/pre-H.E)*red(sp.diff(psi, a))/pre, r))
def roots(x):
    return (brentq(lambda q: H.X(q)-x, r0-0.5, r0-1e-7, xtol=1e-15),
            brentq(lambda q: H.X(q)-x, r0+1e-7, r0+0.5, xtol=1e-15))
dens = lambda x: sum(H.rho(q)/abs(dX(q, H.a, H.b)) for q in roots(x))
surv = lambda x: integrate(H.rho, roots(x))
slope = np.log10(dens(1e5)/dens(1e4))
assert abs(slope+2.5) < 1e-3 and abs(dens(1e4)*1e10/C-1) < 2e-3
assert abs(surv(1e4)*1e6/(2*C/3)-1) < 2e-3
out("density slope, x=1e4..1e5", slope); out("density*x^2.5 at 1e4", dens(1e4)*1e10, "(Ha bohr)^1.5")
# divergent second moment and the two finite-variance controls
assert abs((H.trunc2(5e-4)-H.trunc2(1e-3))/(2*h0/1e-3)-1) < 1e-4
for name, sys_, fin in (("p=a", H, False), ("p=b", Hyd(0.45, 0.55, b), True),
                        ("p=a, a=b=0.45", Hyd(0.45, 0.45, a), True)):
    v3, v4 = sys_.trunc2(1e-3), sys_.trunc2(1e-4)
    assert (abs(v4/v3-1) < 1e-2) if fin else (v4/v3 > 9)
    print(f"<X^2;|d|>1e-3,1e-4> {name}: {v3:.6g} {v4:.6g} (Ha bohr)^2")
# characteristic function
cst = 2*np.sqrt(2*np.pi)/3
def char_ratio(k):
    s = np.sqrt(k*A/np.arange(1, 401)); fn = lambda x: 2*H.rho(x)*np.sin(k*H.X(x)/2)**2
    tot = H.outside(fn, r0-s[0], r0+s[0])+integrate(fn, r0-s)+integrate(fn, r0+s[::-1])
    return (tot+integrate(H.rho, [r0-s[-1], r0+s[-1]]))/(cst*C*k**1.5)
ext = 2*char_ratio(2.5e-5)-char_ratio(1e-4); assert abs(ext-1) < 2e-3
out("(1-Re phi)/(k^1.5 law), k->0", ext)

# derivatives of g from repeated L (radial form; exp(-2br) carried separately)
sub = {a: sp.Rational(9, 20), b: sp.Rational(11, 20)}
dp = sp.cancel(sp.diff(sp.cancel((-pre/red(sp.diff(psi, r))).subs(sub)), r))
R = sp.cancel((2*r**2*(red(Hpsi)-Es*pre)*red(sp.diff(psi, a))/Ns).subs(sub)/(-dp))
g = []
for k in range(9):
    g.append(float(R.subs(r, 1/sub[a]))*np.exp(-2*H.b*r0))
    R = sp.cancel((sp.diff(R, r)-2*sub[b]*R)/dp)
out("g(0)", g[0], "Ha"); out("g'(0)", g[1], "Ha/bohr"); out("g''(0)", g[2], "Ha/bohr^2")
out("g''''(0)", g[4], "Ha/bohr^4")
for name, f, order in polys:
    fn = numeric(f); B1, B2 = (H.reg(e, 1, fn)-H.grad for e in (0.1, 0.05))
    ser = sum(float(mom(f, k))*g[k]*0.1**(k+1)/factorial(k) for k in range(9))
    sl = np.log2(B1/B2)
    assert abs(B1/ser-1) < 1e-3 and abs(sl-order) < 0.1
    print(f"{name}: bias(0.1 bohr) = {B1:.5e} Ha bohr, order {sl:.3f}")
beta = 32/315*g[2]; v = kappa*h0; beta5 = float(mom(fPW, 4))*g[4]/24
B = H.reg(0.05, 1)-H.grad
assert abs(B/(beta*0.05**3)-1) < 1e-2 and abs(B/(beta*0.05**3+beta5*0.05**5)-1) < 1e-4
var = lambda e: H.reg(e, 2)-H.reg(e, 1)**2
assert abs((var(0.0025)-var(0.005))/(v/0.005)-1) < 1e-3
out("beta", beta, "Ha/bohr^2"); out("eps^5 coefficient", beta5, "Ha/bohr^4")
out("v = kappa h0", v, "Ha^2 bohr^3"); out("Var - v/eps at 0.005", var(0.005)-v/0.005, "(Ha bohr)^2")
print("eps/bohr, bias, beta eps^3 (Ha bohr), Var, v/eps (Ha bohr)^2")
for e in (0.4, 0.2, 0.1, 0.05):
    print(f"{e} {H.reg(e,1)-H.grad:.5e} {beta*e**3:.5e} {var(e):.5f} {v/e:.5f}")
for M in (1e6, 1e12):
    mse = lambda s: np.log((H.reg(np.exp(s), 1)-H.grad)**2+var(np.exp(s))/M)
    o = minimize_scalar(mse, bounds=(np.log(0.01), np.log(0.6)), method='bounded', options={'xatol': 1e-6})
    es = (v/(6*beta**2*M))**(1/7)
    if M > 1e9: assert abs(np.exp(o.x)/es-1) < 2e-2
    print(f"M={M:.0e}: eps* law {es:.4f}, exact {np.exp(o.x):.4f} bohr")
    print(f"  rms reg {np.exp(o.fun/2):.3e}, bare width {(cst*C)**(2/3)*M**(-1/3):.3e} Ha bohr")

# exact rejection sampling: (1-ar)^2 <= 1+a^2r^2, a mixture of gamma laws
rng = np.random.default_rng(7); n = 6500000; M = 10**6; eps = 0.2
w3, w5 = 2/(2*H.b)**3, H.a**2*24/(2*H.b)**5
rs = rng.gamma(np.where(rng.random(n) < w3/(w3+w5), 3.0, 5.0), 1/(2*H.b))
rs = rs[rng.random(n) < (1-H.a*rs)**2/(1+(H.a*rs)**2)][:M]; assert len(rs) == M
Xs = H.X(rs); Xr = Xs*fpw(H.d(rs)/eps); m1, m2, m4 = (H.reg(eps, k) for k in (1, 2, 4))
assert abs(Xr.mean()-m1) < 4*np.sqrt(var(eps)/M)
assert abs((Xr**2).mean()-m2) < 4*np.sqrt((m4-m2**2)/M)
cnt = int((Xs > 30).sum()); assert abs(cnt-M*surv(30)) < 4*np.sqrt(M*surv(30))
print(f"MC M=1e6 eps=0.2: reg {Xr.mean():.5f} +- {Xr.std()/1e3:.5f}, bare {Xs.mean():.5f} Ha bohr")
print(f"MC max X bare {Xs.max():.1f}, reg {Xr.max():.2f}, 9A/eps^2 {9*A/eps**2:.2f} Ha bohr")
print(f"MC count X>30: {cnt}, exact {M*surv(30):.1f}, tail law {M*2*C/3*30**-1.5:.1f}")

# ---- 2D oscillator, curved node
x, y, p = sp.symbols('x y p', real=True); cc, al, p0 = 0.3, 0.9, 0.3
ps = (x-p-cc*y**2)*sp.exp(-al*(x**2+y**2)/2)
Hs = -(sp.diff(ps, x, 2)+sp.diff(ps, y, 2))/2+(x**2+y**2)*ps/2
G2 = sp.diff(ps, x)**2+sp.diff(ps, y)**2; ds = ps/sp.sqrt(G2)
P, HP, DP, GG, D, Dx, Dy = (sp.lambdify((x, y, p), e, cse=True) for e in
    (ps, Hs, sp.diff(ps, p), G2, ds, sp.diff(ds, x), sp.diff(ds, y)))
z, w = np.polynomial.hermite.hermgauss(20); w = w*np.exp(z**2)/np.sqrt(al)
XX, YY = np.meshgrid(z/np.sqrt(al), z/np.sqrt(al)); W = np.outer(w, w)
nrm = lambda q: np.sum(W*P(XX, YY, q)**2)
en = lambda q: np.sum(W*P(XX, YY, q)*HP(XX, YY, q))/nrm(q)
N2, E2 = nrm(p0), en(p0)
F = lambda X_, Y_: 2*(HP(X_, Y_, p0)-E2*P(X_, Y_, p0))*DP(X_, Y_, p0)/N2
grad2 = np.sum(W*F(XX, YY)); assert abs(grad2-(en(p0+1e-4)-en(p0-1e-4))/2e-4) < 1e-7
def Lop(fn, h=2e-3):
    def comp(X_, Y_, i):
        dx, dy = Dx(X_, Y_, p0), Dy(X_, Y_, p0)
        return fn(X_, Y_)*(dx, dy)[i]/(dx**2+dy**2)
    st = ((-2, 1), (-1, -8), (1, 8), (2, -1))
    return lambda X_, Y_: sum(k*(comp(X_+j*h, Y_, 0)+comp(X_, Y_+j*h, 1)) for j, k in st)/(12*h)
yy = np.linspace(-3.5, 3.5, 401); dy = yy[1]-yy[0]; xn = p0+cc*yy**2
dS = np.sqrt(1+4*cc**2*yy**2)*dy; Gn = GG(xn, yy, p0)
An = 2*HP(xn, yy, p0)*DP(xn, yy, p0)/Gn
g2 = np.sum(dS*Lop(Lop(F))(xn, yy)); h2 = np.sum(dS*Gn*An**2)/N2
def edge(t):
    sg = np.sign(t); lo, hi = np.zeros_like(yy), np.ones_like(yy)
    assert np.all(np.abs(D(xn+sg, yy, p0)) > abs(t))
    for _ in range(55):
        mid = (lo+hi)/2; big = np.abs(D(xn+sg*mid, yy, p0)) > abs(t)
        hi = np.where(big, mid, hi); lo = np.where(big, lo, mid)
    return xn+sg*lo
def shell(fn, brk):
    tot = 0.0
    for lo, hi in zip(brk[:-1], brk[1:]):
        xs = (hi+lo)[:, None]/2+(hi-lo)[:, None]/2*gz
        tot += np.sum((hi-lo)[:, None]/2*gw*fn(xs, yy[:, None]+0*xs))*dy
    return tot
b2 = lambda e: shell(lambda X_, Y_: F(X_, Y_)*(fpw(D(X_, Y_, p0)/e)-1), [edge(-e), xn, edge(e)])/e**3
bext = (4*b2(0.02)-b2(0.04))/3; assert abs(bext/(32/315*g2)-1) < 1e-3
e = 0.01
dv = shell(lambda X_, Y_: F(X_, Y_)**2*N2/P(X_, Y_, p0)**2
           * (fpw(2*D(X_, Y_, p0)/e)**2-fpw(D(X_, Y_, p0)/e)**2),
           [edge(-e), edge(-e/2), xn, edge(e/2), edge(e)])
assert abs(dv*e/(kappa*h2)-1) < 2e-3
print(f"2D: p={p0} bohr, c={cc} 1/bohr, alpha={al} 1/bohr^2")
print(f"2D: E {E2:.6f} Ha, dE/dp {grad2:.6f} Ha/bohr")
print(f"2D bias/eps^3: direct {bext:.6f}, law {32/315*g2:.6f} Ha/bohr^4")
print(f"2D eps*dVar: direct {dv*e:.5f}, kappa h0 {kappa*h2:.5f} Ha^2/bohr")
xt = 1e4; wd = 0.03; nu = 4000; us = (np.arange(nu)+0.5)/nu*2*wd-wd
xs = xn[:, None]+us; ys = yy[:, None]+0*xs; rho2 = P(xs, ys, p0)**2/N2; X2 = F(xs, ys)/rho2
assert np.abs(X2[:, [0, -1]]).max() < xt
for sg, nm in ((1, "C+"), (-1, "C-")):
    direct = 1.5*xt**1.5*np.sum(rho2*(sg*X2 > xt))*dy*2*wd/nu
    law = np.sum(dS*Gn*np.maximum(sg*An, 0)**1.5)/N2
    assert abs(direct/law-1) < 1e-2
    print(f"2D {nm}: direct {direct:.5f}, law {law:.5f} (Ha/bohr)^1.5")
print("checks complete")
```

Printed output:

```
f(u) = 7*u**6 - 15*u**4 + 9*u**2
degree-8 f(u) = -33*u**8 + 84*u**6 - 70*u**4 + 20*u**2
m2 = 64/315  m4 = 128/1155
max f = 1.653061 
kappa = 10.52814 
a = 0.45 1/bohr
b = 0.55 1/bohr
node radius = 2.222222 bohr
N/(4 pi) = 0.8320346 bohr^3
E = -0.1327799 Ha
dE/da = 0.3275006 Ha bohr
A = 0.9876543 Ha bohr^3
C+ = 0.1023664 (Ha bohr)^1.5
h0 = 0.1017325 Ha^2 bohr^3
density slope, x=1e4..1e5 = -2.499985 
density*x^2.5 at 1e4 = 0.1023624 (Ha bohr)^1.5
<X^2;|d|>1e-3,1e-4> p=a: 203.248 2034.43 (Ha bohr)^2
<X^2;|d|>1e-3,1e-4> p=b: 0.0676929 0.06773 (Ha bohr)^2
<X^2;|d|>1e-3,1e-4> p=a, a=b=0.45: 0.00999513 0.00999951 (Ha bohr)^2
(1-Re phi)/(k^1.5 law), k->0 = 0.9999924 
g(0) = 0.1030042 Ha
g'(0) = 0.1065786 Ha/bohr
g''(0) = 0.09910694 Ha/bohr^2
g''''(0) = -1.920567 Ha/bohr^4
hard cutoff: bias(0.1 bohr) = -2.06335e-02 Ha bohr, order 1.002
2u^2-u^4: bias(0.1 bohr) = -1.09946e-02 Ha bohr, order 1.001
PW+5u^3(1-u^2)^2: bias(0.1 bohr) = 2.80383e-04 Ha bohr, order 2.025
6u^2-5u^4: bias(0.1 bohr) = 1.49379e-05 Ha bohr, order 2.988
PW: bias(0.1 bohr) = 9.97862e-06 Ha bohr, order 2.990
degree 8: bias(0.1 bohr) = 3.68845e-08 Ha bohr, order 5.015
beta = 0.01006801 Ha/bohr^2
eps^5 coefficient = -0.00886842 Ha/bohr^4
v = kappa h0 = 1.071054 Ha^2 bohr^3
Var - v/eps at 0.005 = -0.3249467 (Ha bohr)^2
eps/bohr, bias, beta eps^3 (Ha bohr), Var, v/eps (Ha bohr)^2
0.4 5.41426e-04 6.44352e-04 2.33739 2.67764
0.2 7.76151e-05 8.05440e-05 5.02325 5.35527
0.1 9.97862e-06 1.00680e-05 10.38221 10.71054
0.05 1.25572e-06 1.25850e-06 21.09454 21.42108
M=1e+06: eps* law 0.4041, exact 0.4457 bohr
  rms reg 1.601e-03, bare width 3.082e-03 Ha bohr
M=1e+12: eps* law 0.0562, exact 0.0562 bohr
  rms reg 4.681e-06, bare width 3.082e-05 Ha bohr
MC M=1e6 eps=0.2: reg 0.32973 +- 0.00231, bare 0.33409 Ha bohr
MC max X bare 5364.2, reg 224.63, 9A/eps^2 222.22 Ha bohr
MC count X>30: 425, exact 412.1, tail law 415.3
2D: p=0.3 bohr, c=0.3 1/bohr, alpha=0.9 1/bohr^2
2D: E 1.834123 Ha, dE/dp -0.890522 Ha/bohr
2D bias/eps^3: direct 0.246266, law 0.246266 Ha/bohr^4
2D eps*dVar: direct 4.99766, kappa h0 4.99764 Ha^2/bohr
2D C+: direct 0.00217, law 0.00217 (Ha/bohr)^1.5
2D C-: direct 0.48582, law 0.48587 (Ha/bohr)^1.5
checks complete
```
